**Berry phase and polarization of an inversion-symmetric chain**

For a gapped one-dimensional crystal with an inversion centre at the origin, the total Berry phase φ of the filled bands of one spin channel satisfies exp(iφ) = product of the filled parities at k = 0 and k = π/a, so φ is 0 or π modulo 2π. Here a is the period and k the crystal momentum. The program asserts this for a two-well chain and for random inversion-symmetric Hamiltonians without time reversal, and it asserts the local sewing-matrix identity behind the proof. It also asserts that polarizations and the polarizability from Bloch states agree with dipoles of finite open chains. The output shows φ = π and P = −e, half of the quantum 2e that applies while the two spin channels stay equal, when the electron pair sits on the well at a/2, and φ = 0 and P = 0 when it sits at the origin. The gap closes on the inversion-symmetric path between these classes and stays open on the sampled inversion-breaking path. For a chain area of 0.26 nm², half the quantum is 61.6 µC/cm², while displacing one well by 0.05 nm changes the polarization by 14.1 µC/cm² in magnitude. The remaining lines size the effects of field, tunnelling, temperature, coupled chains and bare end charge.

## Numerical check

```python
# RESULT UNDER TEST: for a gapped 1D crystal with an inversion centre at x = 0,
#   exp(i phi) = product of occupied parities at k = 0 and k = pi/a = +1 or -1,
# where phi is the total Berry phase of the occupied bands of one spin channel,
# in the gauge psi(k+G) = psi(k), with phi = integral of i<u|du/dk> over the zone.
# For two equal spin channels and core charges Z_j at x_j the polarization is
#   P = e [ sum Z_j x_j / a - 2 phi/(2 pi) ]   modulo 2e (all core charges even).
# Example: wells A at 0 (core +2e) and B at a/2 (net core 0), one spin pair per cell.
# Internal units: eV, nm, elementary charge e; electric field in V/nm.
import numpy as np
from scipy import constants as const
from scipy.linalg import toeplitz

HBAR2_OVER_M = const.hbar**2 / const.m_e / const.e * 1e18      # eV nm^2
TO_UC_CM2 = const.e * 1e18 * 100                             # e/nm^2 -> uC/cm^2
EPS0 = const.epsilon_0 / const.e * 1e-9                      # e/(V nm)
A_CELL, AREA, WIDTH = 0.50, 0.26, 0.05                       # nm, nm^2, nm
SHALLOW, DEEP = 7.0, 17.0                                    # well depths, eV
SHIFT = 0.05                                                 # displacement of B, nm
FIELD = 0.2                                                  # V/nm
TEMPERATURE = 400.0                                          # K
G = 2 * np.pi / A_CELL
M = 12
J = np.arange(-M, M + 1)


def potential(depth_a, depth_b, shift_b=0.0, offset=0.0, sine=0.0):
    """Fourier coefficients; 'offset' moves the whole crystal, and
    'sine' adds the inversion-breaking term 2*sine*sin(G x)."""
    j = np.arange(-2 * M, 2 * M + 1)
    g = G * j
    v = -WIDTH * np.sqrt(2 * np.pi) / A_CELL * np.exp(-(g * WIDTH)**2 / 2) * (
        depth_a + depth_b * np.exp(-1j * g * (A_CELL / 2 + shift_b)))
    v = v * np.exp(-1j * g * offset)
    v[2 * M + 1] += -1j * sine
    v[2 * M - 1] += 1j * sine
    return v


def solve(v, k):
    h = toeplitz(v[2 * M:], v[2 * M::-1]).astype(complex)
    h += np.diag(HBAR2_OVER_M / 2 * (k + G * J)**2)
    return np.linalg.eigh(h)


def loop_phase(frames):
    """Discrete Berry phase of a list of frames whose last entry closes the loop."""
    product = 1.0 + 0j
    for left, right in zip(frames[:-1], frames[1:]):
        d = np.linalg.det(left.conj().T @ right)
        product *= d / abs(d)
    return (-np.angle(product) + 0.5) % (2 * np.pi) - 0.5


def berry_phase(v, n_occ=1, mesh=200):
    frames = [solve(v, -G / 2 + G * i / mesh)[1][:, :n_occ] for i in range(mesh)]
    last = np.zeros_like(frames[0])
    last[:-1] = frames[0][1:]            # coefficients relabelled by one G
    return loop_phase(frames + [last])


def band_gap(v, mesh=40):
    e = np.array([solve(v, -G / 2 + G * i / mesh)[0][:2] for i in range(mesh)])
    return e[:, 1].min() - e[:, 0].max()


def parities(v, n_occ):
    c0 = solve(v, 0.0)[1][:, :n_occ]
    c1 = solve(v, G / 2)[1][:, :n_occ]
    p0 = np.sum(c0.conj() * c0[::-1], axis=0).real
    p1 = np.sum(c1.conj() * np.roll(c1[::-1], -1, axis=0), axis=0).real
    return p0, p1


def same_angle(x, y, tol):
    return abs(np.exp(1j * x) - np.exp(1j * y)) < tol


# ---- Wilson loop against parities, and dependence on the origin
v_ionic = potential(SHALLOW, DEEP)       # electron pair on B
v_neutral = potential(DEEP, SHALLOW)     # electron pair on A
for v, depths in ((v_ionic, (SHALLOW, DEEP)), (v_neutral, (DEEP, SHALLOW))):
    for n_occ in (1, 2):
        p0, p1 = parities(v, n_occ)
        assert np.allclose(np.abs(np.r_[p0, p1]), 1, atol=1e-6)
        phase = berry_phase(v, n_occ)
        assert abs(np.exp(1j * phase) - np.prod(p0) * np.prod(p1)) < 1e-6
        moved = berry_phase(potential(*depths, offset=0.06), n_occ)
        assert same_angle(moved, phase + 2 * np.pi * n_occ * 0.06 / A_CELL, 1e-3)
phi_ionic, phi_neutral = berry_phase(v_ionic), berry_phase(v_neutral)
phi_moved = berry_phase(potential(SHALLOW, DEEP, offset=0.06))

# ---- general complex Hamiltonians: inversion kept, time reversal broken
rng = np.random.default_rng(7)
inv = np.diag([1.0, 1, 1, -1, -1, -1])
ks = 2 * np.pi * np.arange(400) / 400
counts = {1: 0, -1: 0}
for _ in range(60):
    m0, m1 = rng.normal(size=(2, 6, 6)) + 1j * rng.normal(size=(2, 6, 6))
    h0 = (m0 + m0.conj().T) / 2
    h0 = (h0 + inv @ h0 @ inv) / 2
    h1 = (m1 + inv @ m1.conj().T @ inv) / 2
    hk = h0 + np.exp(1j * ks)[:, None, None] * h1
    hk = hk + np.exp(-1j * ks)[:, None, None] * (h1.conj().T - 0 * h0)
    e, u = np.linalg.eigh(hk)
    if (e[:, 3] - e[:, 2]).min() < 0.2:
        continue                         # not safely gapped on this mesh
    occ = u[:, :, :3]
    phase = loop_phase(list(occ) + [occ[0]])
    sign = 1.0
    for i in (0, 200):
        sign *= np.linalg.det(occ[i].conj().T @ inv @ occ[i]).real
    assert abs(np.exp(1j * phase) - sign) < 1e-6
    counts[int(round(sign))] += 1
assert min(counts.values()) >= 3

# ---- local sewing identity: tr A(k) + tr A(-k) = i d/dk ln det B(k)
trial = solve(v_ionic, 0.0)[1][:, :2].copy()
trial[M - 2:M + 3] += 0.3 * (rng.normal(size=(5, 2)) + 1j * rng.normal(size=(5, 2)))


def smooth_frame(k):
    u = solve(v_ionic, k)[1][:, :2]
    left, _, right = np.linalg.svd(u.conj().T @ trial)
    frame = u @ left @ right
    frame[:, 0] *= np.exp(0.07j * k)
    return frame


def trace_connection(k, h=1e-3):
    df = (smooth_frame(k + h) - smooth_frame(k - h)) / (2 * h)
    return (1j * np.trace(smooth_frame(k).conj().T @ df)).real


def det_sewing(k):
    return np.linalg.det(smooth_frame(-k).conj().T @ smooth_frame(k)[::-1])


k_test, h = 2.0, 1e-3
sew_left = trace_connection(k_test) + trace_connection(-k_test)
sew_right = -np.angle(det_sewing(k_test + h) / det_sewing(k_test - h)) / (2 * h)
assert abs(sew_left) > 1e-3 and abs(sew_left - sew_right) < 1e-4


# ---- polarization from finite open chains (no Berry phase anywhere)
def chain_dipole(cells, depth_a, depth_b, shift_b=0.0, field=0.0):
    dx = 0.025
    x = np.arange(-1.5, cells * A_CELL + 1.5, dx)
    i = np.arange(len(x))
    d = i[:, None] - i[None, :]
    safe = np.where(d == 0, 1, d)
    kin = np.where(d == 0, np.pi**2 / 3, 2.0 * (1 - 2 * (np.abs(d) % 2)) / safe**2)
    pot = field * x
    for c in range(cells):
        pot = pot - depth_a * np.exp(-(x - c * A_CELL)**2 / (2 * WIDTH**2))
        xb = (c + 0.5) * A_CELL + shift_b
        pot = pot - depth_b * np.exp(-(x - xb)**2 / (2 * WIDTH**2))
    psi = np.linalg.eigh(HBAR2_OVER_M / 2 / dx**2 * kin + np.diag(pot))[1][:, :cells]
    return 2 * A_CELL * sum(range(cells)) - 2 * np.sum(psi**2 * x[:, None])


def chain_polarization(*args, **kw):
    return (chain_dipole(10, *args, **kw) - chain_dipole(6, *args, **kw)) / (4 * A_CELL)


v_shifted = potential(SHALLOW, DEEP, SHIFT)
phi_shifted = berry_phase(v_shifted)
p_ionic, p_neutral, p_shifted = (-2 * f / (2 * np.pi)
                                 for f in (phi_ionic, phi_neutral, phi_shifted))
open_ionic = chain_polarization(SHALLOW, DEEP)
open_neutral = chain_polarization(DEEP, SHALLOW)
open_shifted = chain_polarization(SHALLOW, DEEP, SHIFT)
for bulk, finite in ((p_ionic, open_ionic), (p_neutral, open_neutral),
                     (p_shifted, open_shifted)):
    assert abs(bulk - finite) < 5e-4
assert abs(np.sin(phi_shifted)) > 0.1    # broken inversion: no quantization
phi_reverse = berry_phase(potential(SHALLOW, DEEP, -SHIFT))
assert same_angle(phi_reverse, -phi_shifted, 1e-6)
mesh_shift = abs(berry_phase(v_shifted, mesh=100) - phi_shifted) / np.pi

# ---- the two classes: symmetric path closes the gap, broken path does not
thetas = np.linspace(0, np.pi, 41)
mean, half = (DEEP + SHALLOW) / 2, (DEEP - SHALLOW) / 2
gap_sym, gap_broken, path = [], [], []
for t in thetas:
    da, db = mean - half * np.cos(t), mean + half * np.cos(t)
    gap_sym.append(band_gap(potential(da, db)))
    v = potential(da, db, sine=3 * np.sin(t))
    gap_broken.append(band_gap(v))
    path.append(berry_phase(v, mesh=80))
path = np.unwrap(path)
assert min(gap_sym) < 1e-6 and min(gap_broken) > 1.0
assert np.abs(np.diff(path)).max() < 1.0
assert abs(abs(path[-1] - path[0]) - np.pi) < 1e-5

# ---- electronic polarizability, bulk sum against open chain
gap = band_gap(v_ionic)
alpha = 0.0
for i in range(100):
    k = -G / 2 + G * i / 100
    e, u = solve(v_ionic, k)
    de = e[1:] - e[0]
    x_cv = HBAR2_OVER_M * (u[:, 1:].conj().T @ ((k + G * J) * u[:, 0])) / de
    alpha += 4 * np.sum(np.abs(x_cv)**2 / de) / 100
f_small = 0.01
alpha_open = A_CELL * (chain_polarization(SHALLOW, DEEP, field=f_small)
                       - chain_polarization(SHALLOW, DEEP, field=-f_small)) / (2 * f_small)
assert abs(alpha_open / alpha - 1) < 0.01
p_field = alpha * FIELD / (A_CELL * AREA) * TO_UC_CM2
eps_el = 1 + alpha / (EPS0 * A_CELL * AREA)


# ---- interband tunnelling: two-wave Landau-Zener exponent, checked in time
def tunnel_exponent(gap_ev, force):
    return gap_ev**2 * A_CELL / (4 * HBAR2_OVER_M * force)


delta, slope = gap / 2, HBAR2_OVER_M * G
strong = gap**2 * A_CELL / (4 * HBAR2_OVER_M)    # force at which the exponent is 1
steps = 15000
q_edge = 15 * strong / delta
dq = 2 * q_edge / steps


def two_wave(q):
    return np.array([[slope * q / 2, delta], [delta, -slope * q / 2]])


psi = np.linalg.eigh(two_wave(-q_edge))[1][:, 0].astype(complex)
for s in range(steps):
    hq = two_wave(-q_edge + (s + 0.5) * dq)
    w = np.hypot(hq[0, 0], delta)
    psi = np.cos(w * dq / strong) * psi - 1j * np.sin(w * dq / strong) / w * (hq @ psi)
upper = np.linalg.eigh(two_wave(q_edge))[1][:, 1]
lz_numeric = abs(upper @ psi)**2
assert abs(lz_numeric - np.exp(-tunnel_exponent(gap, strong))) < 2e-3

# ---- coupling between chains: 2D crystal, inversion kept, mirrors broken
b_lat = np.sqrt(AREA)
g_lat = 2 * np.pi / b_lat
jx, jy = np.arange(-6, 7), np.arange(-2, 3)
nx, ny = len(jx), len(jy)
vx = toeplitz(v_ionic[2 * M:2 * M + nx], v_ionic[2 * M:2 * M - nx:-1])
up_x, up_y = np.eye(nx, k=-1), np.eye(ny, k=-1)
static = np.kron(vx, np.eye(ny)) - 4.0 * np.kron(np.eye(nx), up_y + up_y.T)
static = static + 1.0 * (np.kron(up_x, up_y) + np.kron(up_x, up_y).T)
gap_2d, phases_2d, energy_gamma = [], [], []
for q in np.linspace(0, g_lat / 2, 5):
    frames = []
    for i in range(40):
        k = -G / 2 + G * i / 40
        kin = ((k + G * jx)**2)[:, None] + ((q + g_lat * jy)**2)[None, :]
        e, u = np.linalg.eigh(static + np.diag(HBAR2_OVER_M / 2 * kin.ravel()))
        gap_2d.append(e[1] - e[0])
        frames.append(u[:, :1])
        if i == 20:
            energy_gamma.append(e[0])
    last = np.zeros_like(frames[0])
    last[:-ny] = frames[0][ny:]
    phases_2d.append(loop_phase(frames + [last]))
assert min(gap_2d) > 0.5
assert all(same_angle(p, np.pi, 1e-5) for p in phases_2d)

# ---- remaining sizes
half_quantum = TO_UC_CM2 / AREA
change = (p_shifted - p_ionic) * half_quantum
thermal = np.exp(-gap * const.e / (2 * const.k * TEMPERATURE))
depol = abs(p_ionic) / AREA / (EPS0 * eps_el)

p0i, p1i = parities(v_ionic, 1)
p0n, p1n = parities(v_neutral, 1)
print(f"cell length: {A_CELL:.2f} nm; area per chain: {AREA:.2f} nm^2")
print(f"Gaussian well width (standard deviation): {WIDTH:.2f} nm")
print(f"well depths, shallow and deep: {SHALLOW:.1f}, {DEEP:.1f} eV")
print(f"band gap of the symmetric chain: {gap:.3f} eV")
print(f"B deeper: parities at 0 and pi/a: {p0i[0]:+.0f}, {p1i[0]:+.0f}")
print(f"B deeper: Berry phase per spin: {phi_ionic/np.pi:.5f} pi")
print(f"A deeper: parities at 0 and pi/a: {p0n[0]:+.0f}, {p1n[0]:+.0f}")
print(f"A deeper: Berry phase per spin: {abs(phi_neutral)/np.pi:.5f} pi")
print(f"B deeper, crystal moved 0.06 nm: phase {phi_moved/np.pi:.5f} pi")
print(f"random Hamiltonians with phase 0: {counts[1]}; with pi: {counts[-1]}")
print(f"sewing identity at k = 2 /nm, left: {sew_left:.6f} nm")
print(f"sewing identity at k = 2 /nm, right: {sew_right:.6f} nm")
print(f"P, B deeper: bulk {p_ionic:.5f} e; open chain {open_ionic:.5f} e")
print(f"P, A deeper: bulk {abs(p_neutral):.5f} e; open chain {abs(open_neutral):.5f} e")
print(f"half quantum (e per chain area): {half_quantum:.2f} uC/cm^2")
print(f"full quantum (2e per chain area): {2*half_quantum:.2f} uC/cm^2")
print(f"displacement of B: {SHIFT:.2f} nm")
print(f"displaced B: Berry phase per spin {phi_shifted/np.pi:.5f} pi")
print(f"displaced B: P bulk {p_shifted:.5f} e; open chain {open_shifted:.5f} e")
print(f"change of P on displacement: {change:.2f} uC/cm^2")
print(f"change of P between opposite displacements: {2*abs(change):.2f} uC/cm^2")
print(f"shift of displaced P, k mesh 100 to 200: {mesh_shift:.1e} e")
print(f"smallest gap, inversion-symmetric path: {min(gap_sym):.1e} eV")
print(f"smallest gap, inversion-breaking path: {min(gap_broken):.3f} eV")
print(f"phase change along breaking path: {(path[-1]-path[0])/np.pi:.5f} pi")
print(f"polarizability per cell: bulk {alpha:.6f}, open {alpha_open:.6f} e nm^2/V")
print(f"operating field: {FIELD*10:.1f} MV/cm")
print(f"field-induced polarization: {p_field:.3f} uC/cm^2")
print(f"Landau-Zener exponent at operating field: {tunnel_exponent(gap, FIELD):.0f}")
print(f"Landau-Zener check at exponent 1: {lz_numeric:.4f} (formula {np.exp(-1):.4f})")
print(f"thermal factor exp(-gap/2kT) at {TEMPERATURE:.0f} K: {thermal:.1e}")
print(f"coupled chains: lateral band width at k = 0: {np.ptp(energy_gamma):.3f} eV")
print(f"coupled chains: smallest direct gap: {min(gap_2d):.3f} eV")
print(f"coupled chains: phases {min(phases_2d)/np.pi:.5f} to {max(phases_2d)/np.pi:.5f} pi")
print(f"electronic relative permittivity (no local fields): {eps_el:.3f}")
print(f"depolarizing field of bare end charge: {depol*10:.0f} MV/cm")
print(f"thickness at which its voltage equals the gap: {gap/depol:.3f} nm")
print("all assertions hold")
```

Running it gives:

```
cell length: 0.50 nm; area per chain: 0.26 nm^2
Gaussian well width (standard deviation): 0.05 nm
well depths, shallow and deep: 7.0, 17.0 eV
band gap of the symmetric chain: 5.825 eV
B deeper: parities at 0 and pi/a: +1, -1
B deeper: Berry phase per spin: 1.00000 pi
A deeper: parities at 0 and pi/a: +1, +1
A deeper: Berry phase per spin: 0.00000 pi
B deeper, crystal moved 0.06 nm: phase 1.24000 pi
random Hamiltonians with phase 0: 16; with pi: 33
sewing identity at k = 2 /nm, left: 0.066908 nm
sewing identity at k = 2 /nm, right: 0.066908 nm
P, B deeper: bulk -1.00000 e; open chain -1.00000 e
P, A deeper: bulk 0.00000 e; open chain 0.00000 e
half quantum (e per chain area): 61.62 uC/cm^2
full quantum (2e per chain area): 123.24 uC/cm^2
displacement of B: 0.05 nm
displaced B: Berry phase per spin 1.22920 pi
displaced B: P bulk -1.22920 e; open chain -1.22920 e
change of P on displacement: -14.12 uC/cm^2
change of P between opposite displacements: 28.25 uC/cm^2
shift of displaced P, k mesh 100 to 200: 6.5e-07 e
smallest gap, inversion-symmetric path: 7.1e-14 eV
smallest gap, inversion-breaking path: 3.333 eV
phase change along breaking path: 1.00000 pi
polarizability per cell: bulk 0.002331, open 0.002331 e nm^2/V
operating field: 2.0 MV/cm
field-induced polarization: 0.057 uC/cm^2
Landau-Zener exponent at operating field: 278
Landau-Zener check at exponent 1: 0.3679 (formula 0.3679)
thermal factor exp(-gap/2kT) at 400 K: 2.0e-37
coupled chains: lateral band width at k = 0: 0.072 eV
coupled chains: smallest direct gap: 7.475 eV
coupled chains: phases 1.00000 to 1.00000 pi
electronic relative permittivity (no local fields): 1.324
depolarizing field of bare end charge: 525 MV/cm
thickness at which its voltage equals the gap: 0.111 nm
all assertions hold
```
